Manne–Åberg sum rule for ionisation from a Hartree–Fock state

1. Premises and conventions

Atomic units are used: energies in hartree (E_h), lengths in bohr. The nuclei are fixed. Their mutual repulsion is the same constant before and after ionisation and is left out.

(P1) Hamiltonian. The electrons occupy a finite orthonormal set of spin orbitals φ_p. The operators obey {a_p, a_q†} = δ_pq and {a_p, a_q} = 0. One Hamiltonian describes both the N-electron system and its ion:

H = Σ_pq h_pq a_p† a_q + ¼ Σ_pqst ⟨pq||st⟩ a_p† a_q† a_t a_s.   (1)

Here h is the kinetic energy plus the nuclear attraction, and

⟨pq|st⟩ = ∫∫ φ_p*(1) φ_q*(2) (1/r₁₂) φ_s(1) φ_t(2) d1 d2,
⟨pq||st⟩ = ⟨pq|st⟩ − ⟨pq|ts⟩.

The integrals include the spin sums. From the definition, ⟨pq||st⟩ = −⟨pq||ts⟩ = ⟨qp||ts⟩ and ⟨pp||st⟩ = 0.

(P2) Initial state. The N-electron state is a normalised Hartree–Fock determinant Φ with energy E_HF = ⟨Φ|H|Φ⟩. Indices i, j, k label its occupied spin orbitals, b labels its empty ones, and p, q, s, t are general. The orbitals are canonical, so the Fock matrix is diagonal:

f_pq = h_pq + Σ_j ⟨pj||qj⟩ = ε_p δ_pq.   (2)

Orbitals of opposite spin may have different spatial parts.

(P3) Final states. The ion states Ψ_n are a complete orthonormal set of eigenstates of H with N − 1 electrons:

H Ψ_n = E_n Ψ_n,   Σ_n |Ψ_n⟩⟨Ψ_n| = 1.   (3)

By (P1) the set is finite, so every sum below converges.

(P4) Sudden removal. One electron is taken out of spin orbital i while all other orbitals stay as they are. The ion is left in the frozen-hole state

Φ_i = a_i Φ.   (4)

Energy convention. Ionisation energies are counted from the energy of the initial determinant:

I_n = E_n − E_HF.   (5)

2. Norm and energy of the frozen hole

Orbital i is occupied, so a_i† a_i Φ = Φ and

⟨Φ_i|Φ_i⟩ = ⟨Φ|a_i† a_i|Φ⟩ = 1.   (6)

Take any determinant of the φ_p, with occupation numbers m_p = 0 or 1. A product of operators has a nonzero expectation value in it when the creators refill the orbitals that the annihilators have emptied. With the sign from anticommutation,

⟨a_p† a_q⟩ = m_p δ_pq,
⟨a_p† a_q† a_t a_s⟩ = m_p m_q (δ_ps δ_qt − δ_pt δ_qs).

Insert these in (1). The two products of deltas contribute equally, because ⟨pq||qp⟩ = −⟨pq||pq⟩. The energy of the determinant is therefore

E[m] = Σ_p m_p h_pp + ½ Σ_pq m_p m_q ⟨pq||pq⟩.   (7)

For Φ this reads

E_HF = Σ_j h_jj + ½ Σ_jk ⟨jk||jk⟩.   (8)

Φ_i is the determinant with m_i changed from 1 to 0. Three groups of terms drop out of (8):

• the one-electron term h_ii;
• the terms with j = i, which add up to ½ Σ_k ⟨ik||ik⟩;
• the terms with k = i, which add up to ½ Σ_j ⟨ji||ji⟩.

The last two sums are equal. The term j = k = i belongs to both but vanishes, so nothing is removed twice. The total removed is h_ii + Σ_j ⟨ij||ij⟩, which is ε_i by (2). Hence

⟨Φ_i|H|Φ_i⟩ = E_HF − ε_i.   (9)

This is Koopmans' theorem, stated for an expectation value. The derivation does not require Φ_i to be an eigenstate of H.

3. The sum rule

Expand the frozen hole in the ion eigenstates, using (3):

Φ_i = Σ_n c_n Ψ_n,   c_n = ⟨Ψ_n|a_i|Φ⟩,   P_n = |c_n|².   (10)

By the Born rule, P_n is the probability of finding the ion in state Ψ_n. The pairs (I_n, P_n) are the positions and weights of the lines in the spectrum of hole i.

Zeroth moment. Orthonormality gives ⟨Φ_i|Φ_i⟩ = Σ_n |c_n|². With (6),

Σ_n P_n = 1.   (11)

First moment. H is diagonal in the Ψ_n, so the cross terms vanish:

⟨Φ_i|H|Φ_i⟩ = Σ_nn′ c_n* c_n′ E_n′ δ_nn′ = Σ_n P_n E_n.

By (9) the left side equals E_HF − ε_i. Subtract E_HF, written as Σ_n P_n E_HF with the help of (11):

Σ_n P_n (E_n − E_HF) = −ε_i.

With the convention (5),

Σ_n P_n I_n = −ε_i.   (12)

Equations (11) and (12) are the Manne–Åberg sum rule: the Koopmans energy −ε_i is the centroid of the line spectrum. The rule holds under (P1) to (P4), for any strength of the interaction, since no expansion in it was made.

Role of the energy zero. Let E_gs be the lowest N-electron eigenvalue of H. The variational principle gives E_gs ≤ E_HF. Energies counted from E_gs are I_n′ = E_n − E_gs = I_n + (E_HF − E_gs). With the same weights,

Σ_n P_n I_n′ = −ε_i + (E_HF − E_gs).   (13)

The centroid is then displaced from −ε_i by E_HF − E_gs ≥ 0. The form (12) is thus tied to the convention (5).

4. Lever rule

Choose one line of nonzero weight as the main line and label it n = 0. If its level is degenerate, take Ψ_0 along the projection of Φ_i on that level, so that Ψ_0 carries the whole weight of the level. The other lines are the satellites. Define the relaxation shift

Δ = −ε_i − I_0 = ⟨Φ_i|H|Φ_i⟩ − E_0.   (14)

The second form follows from (5) and (9). Subtract I_0 = Σ_n P_n I_0 from (12). The term n = 0 cancels, leaving

Δ = Σ_(n≠0) P_n (I_n − I_0).   (15)

The right side contains differences of ion energies, so it is independent of the energy zero.

For P_0 < 1 define the mean satellite energy

I_sat = Σ_(n≠0) P_n I_n / (1 − P_0).

Then (15) becomes Δ = (1 − P_0)(I_sat − I_0). Write I_sat − I_0 = (I_sat + ε_i) + Δ and move the term in Δ to the left:

P_0 Δ = (1 − P_0)(I_sat + ε_i).   (16)

This is the lever rule. The pivot is at −ε_i. The main line has weight P_0 and arm Δ; the satellites have weight 1 − P_0 and arm I_sat + ε_i.

Two consequences follow directly.

• If P_0 = 1, the sum (15) vanishes and I_0 = −ε_i. A nonzero shift therefore requires satellites.
• If Δ > 0, (16) gives I_sat > −ε_i. At least one satellite then lies above the Koopmans energy.

The sign of Δ needs a further premise.

(P5) Φ_i lies in a symmetry sector of H, that is, a subspace with fixed values of conserved quantum numbers, and Ψ_0 is the lowest state of this sector.

States outside the sector are orthogonal to Φ_i and have no weight. Let d > 0 be the gap from E_0 to the next level of the sector. Every satellite then has I_n − I_0 ≥ d, and (15) gives

Δ ≥ (1 − P_0) d ≥ 0,   hence   P_0 ≥ 1 − Δ/d.   (17)

Under (P5) the main line lies at or below the Koopmans energy, and Δ = 0 holds if and only if P_0 = 1.

Let E_ion be the lowest energy of a single determinant in the sector. Adding and subtracting it in (14) gives

Δ = (E_HF − ε_i − E_ion) + (E_ion − E_0).   (18)

The first bracket is the energy gained by relaxing the orbitals. It is non-negative because Φ_i is one of the competing determinants. The second bracket is the magnitude of the correlation energy of the ion, non-negative by the variational principle. The shift in (15) contains both parts.

5. Width of the spectrum

Measure the lines from the centroid: δ_n = I_n + ε_i. Then δ_0 = −Δ, and (12) reads Σ_n P_n δ_n = 0. The variance is

σ² = Σ_n P_n δ_n² = ⟨Φ_i|H²|Φ_i⟩ − ⟨Φ_i|H|Φ_i⟩².

Insert the complete set of (N − 1)-electron determinants D between the two factors H. The term D = Φ_i cancels the subtracted square:

σ² = Σ_(D≠Φ_i) |⟨D|H|Φ_i⟩|².

The Slater–Condon rules give these matrix elements, up to a sign that drops out on squaring.

• Single replacement j → p, with j ≠ i and p empty in Φ_i. The element is the Fock matrix with orbital i left out of the sum, f_pj − ⟨pi||ji⟩. Since p ≠ j, (2) gives f_pj = 0. For p = i the remaining term vanishes too. For p = b it is −⟨bi||ji⟩.
• Double replacement j, k → p, q. The element is ⟨pq||jk⟩.
• Higher replacements give zero, because H contains at most two annihilators per term.

Hence

σ² = Σ_(j,b) |⟨bi||ji⟩|² + Σ_(j<k) Σ_(p<q) |⟨pq||jk⟩|²,   (19)

where j and k are occupied in Φ_i, and p and q are empty in Φ_i. The centroid and the variance thus follow from the Hartree–Fock orbitals of the initial state, without solving for the ion.

The variance bounds the main-line weight from above. The vanishing first moment gives P_0 Δ = Σ_(n≠0) P_n δ_n. Apply the Cauchy–Schwarz inequality to this sum:

P_0² Δ² ≤ (Σ_(n≠0) P_n)(Σ_(n≠0) P_n δ_n²) = (1 − P_0)(σ² − P_0 Δ²).

On multiplying out, P_0² Δ² cancels and P_0 (σ² + Δ²) ≤ σ² remains. For σ > 0, and with (P5) for the lower bound,

1 − Δ/d ≤ P_0 ≤ σ²/(σ² + Δ²).   (20)

6. The rule in terms of the Green's function

Define the hole Green's function on the reference state Φ. With τ the time, θ the step function and the factor i the imaginary unit,

G_i(τ) = i θ(−τ) ⟨Φ|a_i† exp[i(H − E_HF)τ] a_i|Φ⟩ = i θ(−τ) Σ_n P_n exp(i I_n τ).

The second form uses (10). Multiply by exp(izτ), with z = ω − iη and η > 0, and integrate over τ. The factor exp(ητ) makes the integral converge at τ → −∞, and

G_i(z) = ⟨Φ_i|(z + H − E_HF)⁻¹|Φ_i⟩ = Σ_n P_n/(z + I_n).   (21)

The poles lie at z = −I_n and have residues P_n. For η → 0 the spectral function is

A_i(ω) = (1/π) Im G_i = Σ_n P_n δ(ω + I_n),

with δ(…) the Dirac delta function. Equations (11) and (12) become

∫ A_i(ω) dω = 1,   ∫ ω A_i(ω) dω = ε_i.

Put x = z − ε_i, so that z + I_n = x + δ_n. For |x| larger than every |δ_n|, expand each term of (21) in a geometric series:

G_i = (Σ_n P_n)/x − (Σ_n P_n δ_n)/x² + (Σ_n P_n δ_n²)/x³ + … = 1/x + σ²/x³ + O(x⁻⁴).

Define the self-energy M_i of this function by G_i = 1/(z − ε_i − M_i). Inverting the series gives

M_i(z) = x − 1/G_i = σ²/x + O(x⁻²).   (22)

The sum rule is therefore equivalent to the vanishing of M_i at large |z|. At the main pole 1/G_i = 0, and its slope there is 1/P_0, so

M_i(−I_0) = Δ,   P_0 = 1/[1 − M_i′(−I_0)],

where the prime denotes d/dz.

7. Illustration: 1s ionisation of the Li atom

Model. The nuclear charge is Z = 3 and N = 3. The assumed basis consists of six s functions with radial parts

χ_p(r) = exp(−ζ_p r),   ζ_p = ζ_0 κ^p,   p = 0, …, 5,

each combined with spin α or β. The values ζ_0 = 0.5 bohr⁻¹ and κ = 1.5 are assumed. All numbers below belong to this model.

Integrals. With the measure r² dr, and the kinetic energy written as ½ ∫ (dχ_p/dr)(dχ_q/dr) r² dr, the overlap and one-electron matrices are

S_pq = 2/(ζ_p + ζ_q)³,
h_pq = ζ_p ζ_q/(ζ_p + ζ_q)³ − Z/(ζ_p + ζ_q)².

For s functions the angular average of 1/r₁₂ is 1/max(r₁, r₂). Put μ = ζ_p + ζ_s and ν = ζ_q + ζ_t. The region r₁ > r₂ contributes

∫₀^∞ r₂² exp[−(μ + ν) r₂] (r₂/μ + 1/μ²) dr₂ = 6/[μ(μ + ν)⁴] + 2/[μ²(μ + ν)³].

The other region gives the same with μ and ν exchanged. The sum is

⟨pq|st⟩ = 2(μ² + 3μν + ν²)/[μ² ν² (μ + ν)³].

Transforming every index with the matrix S^(−1/2) gives the orthonormal set required by (P1). From here on the indices refer to that set.

Initial state. Φ contains u (1s, spin α), v (2s, spin α) and w (1s, spin β). For a spatial orbital u define (J_u)_pq = ⟨pu|qu⟩ and (K_u)_pq = ⟨pu|uq⟩, and likewise for v and w. Exchange acts between equal spins, and (J_u − K_u)u = 0. For the occupied orbitals (2) therefore becomes

(h + J_w + J_v − K_v) u = ε_u u,
(h + J_w + J_u − K_u) v = ε_v v,
(h + J_u + J_v) w = ε_w w.   (23)

These equations are iterated to self-consistency, with u and w the lowest eigenvectors of their matrices and v the second lowest. The result is

E_HF = -7.4325 E_h,
ε_u = -2.4866 E_h,   ε_v = -0.1963 E_h,   ε_w = -2.4686 E_h.

Hole state. Remove the β electron, i = w. The Koopmans energy is −ε_w = 67.174 eV. The state Φ_i has two α electrons in s orbitals, so it lies in the ³S sector with spin projection 1. This sector is spanned by the 15 determinants with α electrons in orbitals p < q. In this basis Φ_i has the components u_p v_q − u_q v_p, and H has the elements

H_(pq,st) = h_ps δ_qt + h_qt δ_ps − h_pt δ_qs − h_qs δ_pt + ⟨pq||st⟩.

Diagonalising this matrix gives the E_n, and projecting Φ_i on its eigenvectors gives the P_n. The lowest eigenstate is taken as the main line, so (P5) holds. Singlet states of Li⁺ lie outside the sector and have no weight.

Spectrum.

• Main line, n = 0: P_0 = 0.7423, I_0 = 63.219 eV.
• First satellite, n = 1: P_1 = 0.2291, I_1 = 72.954 eV.
• Satellites n = 2 to 14: total weight 0.0286, weighted mean energy 123.6 eV.

Sum rule. Over all 15 lines the weights add up to 1.0000, and Σ_n P_n I_n = 67.174 eV. This equals −ε_w, as (11) and (12) require.

Shift. From (14), Δ = 3.955 eV. In the sum (15) the first satellite supplies 2.231 eV and the higher ones 1.724 eV, together 3.955 eV. The higher satellites hold 11 % of the satellite weight but, through their longer arms, give 44 % of the shift.

The first two equations of (23) with J_w omitted give the relaxed 1s2s determinant of the ion, with E_ion = -5.1092 E_h. By (18), orbital relaxation accounts for 3.955 eV of Δ, and correlation of the ion within this s basis for 4.2 × 10⁻⁴ eV.

Width. Equation (19) gives σ = 14.6 eV, equal to the standard deviation of the 15 lines. With the gap d = 9.74 eV, the bounds (20) read 0.594 ≤ P_0 ≤ 0.931, and they enclose the computed weight.

Lever. The satellites have total weight 0.2577 and mean energy I_sat = 78.57 eV. The two sides of (16) are

main line: 0.7423 × 3.955 eV = 2.94 eV,
satellites: 0.2577 × 11.392 eV = 2.94 eV.

The main line below the Koopmans energy and the satellites, whose mean lies above it, balance about −ε_w.